Berry phases on discrete k-strings: convergence and branch unwrapping

**Result**

Take a crystal with repeat length c along x, G = 2π/c, and n occupied bands separated by a gap from the empty ones. Write ψ(k) = exp(ikx) u(k), and collect the n occupied u(k) as columns of a frame, also called u(k). On a string k_j = jh, h = G/N, define

M_j = u(k_j)† u(k_{j+1}), j = 0 … N−1,

φ_N = −Im ln ∏_j det M_j,

with the last frame constructed, not diagonalised:

u(k_N) = V u(k_0), V = exp(−iGx).

If no determinant vanishes, φ_N is gauge invariant modulo 2π. If the occupied projector P(k) = u u† is smooth, then modulo 2π

φ_N = φ + (h²/6) ∮ Im Tr(P P′ P″) dk + O(h⁴), (1)

φ = ∮ α(k) dk, α = i Tr(u†u′),

where a prime means d/dk and α is evaluated in a smooth frame that closes as u(k+G) = V u(k). Two neighbouring strings are joined continuously by adding the principal phases of the plaquettes between them, under a condition given below.

The phase measures electron positions. A Wannier function is w = (c/2π)∫exp(ikx)u dk over one zone. Since x exp(ikx) = −i d/dk exp(ikx), integration by parts gives xw = (c/2π)∫exp(ikx) i u′ dk; the boundary term vanishes because ψ(k+G) = ψ(k). With u normalised over one cell, the sum of the n centres is therefore cφ/2π. A change of φ by 2π moves one electron by one cell.

**Gauge invariance**

An eigensolver returns u_j U_j, with an arbitrary unitary n×n matrix U_j at each point. Then

det M_j → (det U_j)* det M_j det U_{j+1}.

In the product, each interior point contributes det U_j (det U_j)* = 1. The ends leave (det U_0)* det U_N. This is 1 if the closing frame is V u_0 U_0, because then U_N = U_0. Crossings among occupied bands do no harm, since they only change U_j.

If the end point is diagonalised separately, its frame differs from V u_0 by some unitary R, and φ_N is shifted by −arg det R. With a deliberate arg det R = 0.7 rad, the test gives a shift of −0.7000 rad. Random rotations with correct closing change the phase by 3.3 × 10⁻¹⁶ rad.

In a tight-binding basis with diagonal positions τ_i, the matching Hamiltonian is

H_il(k) = Σ_R t_il(R) exp[ik(R + τ_l − τ_i)],

so that H(k+G) = V H(k) V† with V_ii = exp(−iGτ_i). A Hamiltonian with phases exp(ikR) alone needs its eigenvectors converted to this form first.

**Second-order convergence**

Consider one link, from −s to s about its midpoint, with s = h/2. Let v be the frame obtained by parallel transport from the midpoint, so v†v′ = 0 on the link. A smooth frame is u = vW with W unitary. Then

α = i Tr(W†W′) = −d(arg det W)/dk,

and, writing Im ln det for the continuous phase near zero of a short link,

−Im ln det[u(−s)†u(s)] = ∫α dk − Im ln det[v(−s)†v(s)].

The first term sums to φ without discretisation error. The second is the whole error.

Let v₀, v₁, v₂, v₃ be v and its derivatives at the midpoint, and B = v₁†v₂. Differentiating v†v′ = 0 once and twice gives

v₀†v₂ = −v₁†v₁,

v₀†v₃ = −2v₁†v₂ − v₂†v₁ = −2B − B†.

Now expand v(−s)†v(s):

order s: v₀†v₁ − v₁†v₀ = 0;

order s²: ½v₀†v₂ + ½v₂†v₀ − v₁†v₁ = −2v₁†v₁;

order s³: (1/6)(v₀†v₃ − v₃†v₀) − ½(v₁†v₂ − v₂†v₁)
= −(1/6)(B − B†) − ½(B − B†) = −(2/3)(B − B†).

Because there is no first-order term, ln det to third order is the trace of these terms. The second-order trace is real. With Tr(B − B†) = 2i Im Tr B and s³ = h³/8,

Im ln det[v(−s)†v(s)] = −(h³/6) Im Tr B + O(h⁵).

The next power is h⁵, not h⁴: reversing h replaces the overlap by its adjoint, so the phase is odd in h.

To remove the special frame, use

P′ = v₁v† + v v₁†, P″ = v₂v† + 2v₁v₁† + v v₂†.

Since v†v₁ = 0, PP′ = v v₁†, and hence

Tr(PP′P″) = Tr(v₁†P″v) = Tr(v₁†v₂) = Tr B.

The error of the string is thus Σ(h³/6) Im Tr(PP′P″) at the midpoints, plus N terms of order h⁵. The integrand is smooth and periodic, because P(k+G) = VPV†. Its midpoint sum times h therefore approaches the integral faster than any power of h. Since N = G/h, the remainder is O(h⁴), which proves (1).

Halving h divides the leading error by four, so

φ_R = (4φ_{2N} − φ_N)/3 (2)

cancels it. The two phases must first be put on the same branch.

There is a special case in which the error has no power-law part. Suppose a mirror x → −x acts as P(−k) = QP(k)Q†, with a constant unitary Q satisfying QVQ† = V†. For a string starting at k = 0, reflection reverses the order of the links and conjugates their product. Hence φ_N = −φ_N modulo 2π, and φ_N is 0 or π at any N for which no determinant vanishes. The limit φ is then also 0 or π, so a sufficiently fine string gives it exactly, while a coarse one can be wrong by π. Correspondingly, P′ is odd and P″ even under reflection, so the integral in (1) is zero.

The same expansion gives |det M| = 1 − (h²/2) Tr(v₁†v₁) + O(h⁴). A small modulus signals a coarse string or rapidly changing occupied states.

**A check of the error law**

The first example is a chain with c = 1, three sites at 0, 0.30 and 0.65, nearest-neighbour hopping 1 and site energies 2cos(λ + 2πi/3), i = 0, 1, 2. Two bands are filled and λ = 0.40 rad. The reference φ = 6.149856 rad comes from integrating α in a smooth frame built from trial orbitals, without overlap determinants.

The projector integral gives a coefficient of −0.0028732 in front of h². At N = 16, h = 2π/16 = 0.3927, and (1) predicts

−0.0028732 × 0.3927² = −4.431 × 10⁻⁴ rad.

The measured error is −4.4314 × 10⁻⁴ rad. Between N = 64 and N = 128 the error falls by a factor of 4.0000. Formula (2) with N = 16 and 32 leaves 1.67 × 10⁻⁸ rad, and with 32 and 64 it leaves 1.04 × 10⁻⁹ rad, a factor of 16. The last pair gives 16.15; an error of order 10⁻¹² rad in the reference would account for the excess, but this was not tested separately.

**Joining neighbouring strings**

Let u_j and w_j be the frames of two strings at neighbouring transverse momenta, or at neighbouring values of another parameter that leaves V unchanged. For each link form

W_j = det(u_j†u_{j+1}) det(u_{j+1}†w_{j+1}) det(w_{j+1}†w_j) det(w_j†u_j).

Each frame appears once on each side of an overlap, so W_j is gauge invariant. In the product over j, the transverse factors at each interior point are complex conjugates and leave a positive number. Those at the two ends do so as well, because

(Vu_0)†(Vw_0) = u_0†w_0.

What remains is the phase exp(−iφ_u) of the first string times exp(+iφ_w) from the reversed second string. Hence

exp[i(φ_w − φ_u)] = ∏_j W_j/|W_j|.

This fixes the difference modulo 2π. The lifted difference is

Δφ = Σ_j arg W_j, −π < arg W_j < π. (3)

To see when this is the continuous change, move the second string gradually away from the first. At zero separation every W_j is positive and both sides of (3) vanish. As long as no W_j reaches zero or the negative real axis, each principal phase is continuous. The sum and the true change of φ_N are then continuous, agree modulo 2π and start equal, so they stay equal.

The cheaper rule, taking the branch of φ_w nearest to φ_u, requires |Δφ| < π for the whole string. Rule (3) distributes the same change over N plaquettes. Its condition concerns the motion between the strings, so small plaquette phases at the final separation are good evidence but not proof. Refining the transverse mesh is the practical check.

On a two-dimensional transverse mesh, one accumulates Δφ along the first row and then along each column. Around any mesh cell the four signed steps must sum to zero. They sum to an integer number of turns in any case; a nonzero integer means undersampling or a gap closure in the region enclosed. The sums around both cycles of the transverse zone must vanish too. A nonzero sum can again come from undersampling; if it persists as the transverse mesh is refined, no single-valued continuous branch exists.

A pump shows such an obstruction. Let λ run through 2π in the chain. With V independent of λ,

dφ/dλ = ∮Ω dk, Ω = −2 Im Σ ⟨∂_λ u_m|∂_k u_m⟩,

summed over occupied m. Terms in which the derivatives stay inside the occupied space have a real trace and drop out. For the rest, first-order perturbation theory gives

Ω = −2 Im Σ ⟨m|∂_λH|p⟩⟨p|∂_kH|m⟩/(E_m − E_p)²,

with p empty. Integrating Ω over k and λ and dividing by 2π gives the Chern number, here 1.0000000.

Three copies of this chain, coupled by 0.1 between corresponding sites, wind three times. With only five steps in λ, the average step is 3/5 = 0.6 turn, beyond the reach of the nearest-branch rule. That rule returns a total of 0 turns. The plaquette sum, with 24 links per string, returns 3.000000; its largest plaquette phase is 0.563 rad.

**Pseudocode**

```
function PHASE(u[0..N-1], V):
    u[N] = V u[0]
    z = 1
    for j = 0..N-1:
        d = det(u[j]† u[j+1])
        stop if |d| is too small
        z = z * d/|d|
    return -arg(z)

function STEP(u, w, V):
    u[N] = V u[0];  w[N] = V w[0]
    return sum over j of arg(W[j])

function UNWRAP(strings on mesh p,q):
    L[0,0] = PHASE(string[0,0])
    for p: L[p+1,0] = L[p,0] + STEP(p,0 -> p+1,0)
    for p,q: L[p,q+1] = L[p,q] + STEP(p,q -> p,q+1)
    check every mesh cell and both zone cycles
    return L
```

The mesh includes its far edges for the cycle checks, but averages use each distinct string once.

**Cost and stability**

For basis size D and T transverse points, full diagonalisation costs O(TND³). Each overlap costs O(n²D) and its determinant O(n³). Unwrapping adds roughly one transverse overlap per k point and mesh direction, and does not change these powers. Strings can be processed independently; for unwrapping, only neighbouring frames need to be held together.

Dividing each determinant by its modulus prevents underflow of the product. It does not repair an ill-conditioned link: a perturbation δ of d changes its phase by up to about |δ|/|d| when |δ| ≪ |d|. The remedy is a finer string, or a search for a gap closure.

**Polarisation of a wurtzite model**

For doubly filled bands, ions of charge Z e at heights z and a transverse cell area S, the dipole per volume is

P_z = (e/S)[ΣZz/c − 2⟨φ⟩/2π], (4)

where ⟨φ⟩ is the average over strings. One turn of ⟨φ⟩ changes P_z by 2e/S.

The model has a = 3.20 Å and c = 5.20 Å. Cations of charge +3 sit at heights 0 and c/2 and carry one s orbital at 5 eV. Anions of charge +5 sit at ξc and (ξ + ½)c, with s at −10 eV and three p orbitals at 0 eV. Each cation couples to two axial and three lateral anions at distance d. The couplings are −1.50 f eV to s and 2.50 f cosθ eV to a p orbital, where θ is the angle between the bond and the p axis and f = exp[−(d − 1.95 Å)/0.60 Å]. Eight bands hold the 16 electrons.

The gap cannot close. On the eight anion orbitals alone the energy is at most 0, so by the variational principle the lowest eight levels lie at or below 0. On the two cation orbitals it is 5 eV, so the upper two lie at or above 5 eV. The argument holds for every ξ, and for finite slabs as well.

At ξ = 0.50 the crystal has a mirror plane normal to c, and every string phase is found at 0 or π, as derived above. The path to ξ = 0.38 keeps a and c fixed. Since the orbitals move, V changes along this path and the end factors in (3) no longer cancel. The mean phase is therefore followed by the nearest branch in 12 steps. If all eight electrons per spin moved rigidly with the anions, a step would be 8 × 2π × 0.01 = 0.503 rad. The largest actual step is 0.532 rad, well below π.

With (2) applied to N = 24 and 48, the total change is −0.95729 turns. The arithmetic of (4) is

ionic term: 2 × 5 × (0.38 − 0.50) = −1.2000,

electronic term: −2 × (−0.95729) = +1.91458,

sum: 0.71458.

With S = 8.868 Å², 2e/S = 3.6133 C/m², so

ΔP_z = 0.71458 × 3.6133/2 = 1.291 C/m².

Meshes of 6×6 and 9×9 strings agree to all printed digits. The unextrapolated N = 12 strings give −6.0131 rad instead of −0.95729 × 2π = −6.0148 rad, which would lower ΔP_z by about 0.001 C/m².

A finite slab checks the branch. Let X_M be the sum of electron heights per spin, in units of c, for M cells. Adding a cell adds the centres of eight bulk Wannier functions. Apart from corrections that decay with thickness,

X_{M+1} − X_M = 8M + φ/2π + integer.

The integer depends on the branch chosen for φ and on which Wannier functions the termination of the slab includes. With φ followed continuously, it cannot change while the slab gap stays open. The difference between the two values of ξ is therefore Δφ/2π with no 2π ambiguity. Slabs of eight and nine cells give −0.9572903 turns, the same as the strings to all printed digits.

**Two branch errors, in numbers**

Comparing only the endpoints replaces −0.95729 by its principal value, +0.04271 turns. Equation (4) then gives (−1.2000 − 0.08542) × 3.6133/2 = −2.322 C/m². The sign is wrong, and the error is one full turn of ⟨φ⟩, 2e/S = 3.613 C/m².

The second error arises within one structure. At ξ = 0.38 the string phases for N = 12 lie between 0.094 and 0.340 rad, and the largest step between neighbours is 0.111 rad. Moving the origin by 0.297 Å adds 8 × 2π × 0.297/5.20 = 2.87 rad to each phase, which places the branch cut inside this narrow range. A fraction 0.63889 of the strings, 23 of 36, then has negative principal values. Their plain average is

3.14159 − 0.63889 × 2π = −0.8727 rad,

whereas the unwrapped average is 3.1416 rad. The crystal has not changed. The origin shift cancels in (4) for the neutral cell if the phases are unwrapped before averaging.

**Scope**

The value 1.291 C/m² belongs to this model relative to its own mirror-symmetric reference. The model leaves out self-consistent fields, s–p dipoles on one atom, cation p orbitals and relaxation of a and c, so the value is not a prediction for a particular material. The string method itself requires an insulating occupied space at every sampled point, and fixing the branch of a polarisation difference also requires an insulating path. Without one, two insulating end points fix the electronic term of (4) only modulo 2e/S. Assigning an ion of charge Ze to the next cell leaves the phases unchanged and shifts P_z by Ze/S. With odd ionic charges, as here, and no path to say which ion went where, the difference is therefore fixed only modulo e/S. If the gap closes, a finer mesh cannot restore the missing branch information. The complete figures are in the numerical output.

Computed values

```
Chain pump parameter: 0.40 rad
Gauge-change phase error: 3.3e-16 rad
Phase shift from inconsistent closing frame: -0.7000 rad
Chain continuum phase: 6.149856256 rad
Chain h^2 error coefficient (lattice constant 1): -0.0028732 rad
N=16: phase error -4.4314e-04 rad; h^2 law -4.4308e-04 rad
N=32: phase error -1.1077e-04 rad; h^2 law -1.1077e-04 rad
N=64: phase error -2.7693e-05 rad; h^2 law -2.7692e-05 rad
N=128: phase error -6.9231e-06 rad; h^2 law -6.9231e-06 rad
Richardson N=16,32: phase error 1.6671e-08 rad
Richardson N=32,64: phase error 1.0426e-09 rad
Richardson N=64,128: phase error 6.4565e-11 rad
Last error ratio, plain: 4.0000 (no unit)
Last error ratio, Richardson: 16.1475 (no unit)
Chern number from curvature: 1.0000000 (no unit)
Pump: 5 steps, 24 links per string (counts)
Three-chain plaquette winding: 3.000000 turns
Three-chain nearest-branch winding: -0.000000 turns
Largest pump plaquette phase: 0.5634 rad
Crystal a, c: 3.20, 5.20 angstrom
Cation s, anion s, anion p: 5.0, -10.0, 0.0 eV
Hopping ss, sp at scale length: -1.50, 2.50 eV
Hopping scale length, decay length: 1.95, 0.60 angstrom
Internal parameter, start and end: 0.50, 0.38 (no unit)
Smallest sampled band gap at end: 7.1887 eV
Smallest link determinant modulus at end, N=12: 0.99448 (no unit)
String phases at end, min and max: 0.09358, 0.33979 rad
Largest neighbouring-string step at end: 0.11062 rad
Largest crystal plaquette phase at end: 0.01043 rad
Origin shift for branch-cut example: 0.29706 angstrom
Fraction of negative principal phases: 0.63889 (no unit)
Mean with cut, unwrapped: 3.14159 rad
Mean with cut, principal values: -0.87266 rad
Largest phase step on 12-step path: 0.53216 rad
Mean phase on path, start and end, N=12: -0.00000, -6.01314 rad
Phase change, 6x6 strings, extrapolated: -0.9572903 turns
Phase change, finite slabs: -0.9572903 turns
Phase change, 9x9 strings, extrapolated: -0.9572903 turns
Ionic contribution to change: -1.2000 e per cell area
Transverse cell area: 8.86810 angstrom^2
Spin-paired polarisation quantum: 3.613348 C/m^2
Polarisation change, 6x6 strings: 1.291014 C/m^2
Polarisation change, 9x9 strings: 1.291014 C/m^2
Endpoint-only polarisation change: -2.322334 C/m^2
```
